# Enumerating Auger Quadruples on a Periodic Brillouin-Zone Mesh: a program that tests the result

```python
"""Auger quadruples on a periodic Brillouin-zone mesh.
Result under test: for mesh vectors k = (n + s)/N in the reciprocal basis,
every triple (k1, k2, k3) has exactly one mesh vector k4 and one reciprocal
vector G with k1 + k2 = k3 + k4 + G. Folding n1 + n2 - n3 finds both.
1, 2: conduction electrons; 3: valence state filled; 4: excited electron.
G is needed in the Coulomb element when the folded k4 is used.
Lengths of k are in 2 pi/a unless a unit is given; energies are in eV.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

DIRECT = np.array([[0, .5, .5], [.5, 0, .5], [.5, .5, 0]])  # units of a
RECIP = np.linalg.inv(DIRECT).T                             # units of 2 pi/a
BOX = 20                        # padded box for plane-wave coefficients


def fold_fourth(n1, n2, n3, size, low):
    """Return folded integer vector n4 and integer reciprocal shift g."""
    total = n1 + n2 - n3
    g = (total - low) // size
    return total - g * size, g


def mesh_integers(size, low):
    return np.indices(tuple(size)).reshape(3, -1).T + low


def flat_index(n, size, low):
    m = n - low
    return (m[..., 0] * size[1] + m[..., 1]) * size[2] + m[..., 2]


def lattice_phases(k_cart):
    """exp(i k.a_j) for the three direct lattice vectors."""
    return np.exp(2j * np.pi * (k_cart @ DIRECT.T))


def brute_force(p12, p3, p4):
    """Search all (2, 3, 4) for unit lattice phases; p12 = phases of k1+k2."""
    mask = np.ones((len(p12), len(p3), len(p4)), bool)
    for j in range(3):
        left = p12[:, None, j] * p3[None, :, j].conj()
        mask &= abs(left[:, :, None] * p4[None, None, :, j].conj() - 1) < 1e-7
    return np.argwhere(mask)


# ---- full enumeration against brute force on small meshes ----
small_report = []
for size, low, offset in [((3, 3, 3), (0, 0, 0), (0, 0, 0)),
                          ((2, 3, 4), (-1, -1, -2), (.5, .25, .1)),
                          ((5, 3, 2), (0, -1, 0), (.3, .5, 0))]:
    size, low, offset = map(np.array, (size, low, offset))
    n = mesh_integers(size, low)
    nt = len(n)
    k = ((n + offset) / size) @ RECIP
    phase = lattice_phases(k)
    found = []
    for i1 in range(nt):
        h = brute_force(phase[i1] * phase, phase, phase)
        found.append(np.column_stack([np.full(len(h), i1), h]))
    found = np.concatenate(found)
    n4, g = fold_fourth(n[:, None, None], n[None, :, None],
                        n[None, None, :], size, low)
    i1, i2, i3 = np.indices((nt, nt, nt)).reshape(3, -1)
    folded = np.column_stack([i1, i2, i3, flat_index(n4, size, low).ravel()])
    assert len(found) == nt**3
    assert np.array_equal(found, folded)
    residue = k[found[:, 0]] + k[found[:, 1]] - k[found[:, 2]] - k[found[:, 3]]
    assert np.allclose(residue, g.reshape(-1, 3) @ RECIP, atol=1e-10)
    g_brute = np.rint(residue @ DIRECT.T).astype(int)
    for j, nj in enumerate(size):
        rest = (nt // nj)**3
        assert np.sum(g_brute[:, j] == 0) == rest * (2 * nj**3 + nj) // 3
        for sign in (-1, 1):
            count = np.sum(g_brute[:, j] == sign)
            assert count == rest * nj * (nj**2 - 1) // 6
    zero = int(np.sum(~g_brute.any(axis=1)))
    assert zero == np.prod([(2 * int(q)**3 + int(q)) // 3 for q in size])
    swapped = np.column_stack([np.sort(found[:, :2], axis=1), found[:, 2:]])
    unordered = len(np.unique(swapped, axis=0))
    assert unordered == nt**2 * (nt + 1) // 2
    # a hole mesh with another offset has no partner on the electron mesh
    other = lattice_phases(((n + offset + .37) / size) @ RECIP)
    assert len(brute_force(phase[0] * phase, other, phase)) == 0
    small_report.append((tuple(int(q) for q in size), nt**4, len(found),
                         zero, unordered))


# ---- Coulomb element between Bloch states ----
def to_box(g_list, coeff):
    box = np.zeros((BOX,) * 3, complex)
    box[tuple((g_list % BOX).T)] = coeff
    return box


signed = np.rint(np.fft.fftfreq(BOX) * BOX).astype(int)
L_GRID = np.stack(np.meshgrid(signed, signed, signed, indexing="ij"), -1)


def pair_density(c_out, c_in):
    """Sum over G of conj(c_out(G)) c_in(G + L), for every L."""
    return np.fft.ifftn(np.fft.fftn(c_out).conj() * np.fft.fftn(c_in))


def two_body(c1, c2, c3, c4, shift, kernel_values):
    """Crystal volume times the direct Coulomb matrix element."""
    a = pair_density(c3, c1)
    b = pair_density(c4, c2)
    b = b[np.ix_(*[(-int(s) - signed) % BOX for s in shift])]
    return np.sum(kernel_values * a * b)


# real-space double quadrature, smooth separable interaction, 3x3x3 cells
rng = np.random.default_rng(7)
cells, per_cell, width = 3, 12, 0.2
x = np.arange(cells * per_cell) / per_cell
offset = np.array([.2, .5, .1])
n_test = np.array([[2, 1, 2], [2, 2, 1], [0, 1, 0]])
n4, g_test = fold_fourth(*n_test, cells, 0)
k_test = (np.vstack([n_test, n4]) + offset) / cells
g_small = np.indices((3, 3, 3)).reshape(3, -1).T - 1
waves, boxes = [], []
for kf in k_test:
    c = rng.normal(size=27) + 1j * rng.normal(size=27)
    c /= np.linalg.norm(c)
    axes = [np.exp(2j * np.pi * np.outer(x, kf[j] + np.arange(-1, 2)))
            for j in range(3)]
    waves.append(np.einsum("abc,xa,yb,zc->xyz", c.reshape(3, 3, 3), *axes,
                           optimize=True) / cells**1.5)
    boxes.append(to_box(g_small, c))
distance = x[:, None] - x[None, :]
W = sum(np.exp(-(distance + cells * m)**2 / (2 * width**2))
        for m in range(-3, 4))
potential = np.einsum("xa,yb,zc,abc->xyz", W, W, W,
                      waves[3].conj() * waves[1], optimize=True)
quadrature = (np.sum(waves[2].conj() * waves[0] * potential)
              * cells**3 / per_cell**6)
q_test = k_test[0] - k_test[2] + L_GRID
kernel = ((2 * np.pi)**1.5 * width**3
          * np.exp(-2 * np.pi**2 * width**2 * np.sum(q_test**2, axis=-1)))
with_shift = two_body(*boxes, g_test, kernel)
without_shift = two_body(*boxes, (0, 0, 0), kernel)
assert g_test.any()
assert abs(with_shift - quadrature) < 1e-9 * abs(quadrature)
assert abs(without_shift - quadrature) > 0.05 * abs(quadrature)

# ---- silicon, local empirical pseudopotential ----
a_nm = 0.543
form_factor_ry = {3: -0.21, 8: 0.04, 11: 0.08}
rydberg = const.value("Rydberg constant times hc in eV")
k_unit = 2 * np.pi / a_nm                                   # 1/nm
hb2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kinetic = hb2_2m * k_unit**2
CUTOFF = 20.003                                             # (2 pi/a)^2
g_all = np.indices((9, 9, 9)).reshape(3, -1).T - 4
g_cart = np.rint(g_all @ RECIP).astype(int)
diff = g_cart[:, None] - g_cart[None]
square = np.sum(diff**2, axis=-1)
V_ALL = np.zeros(square.shape)
for s2, ff in form_factor_ry.items():
    V_ALL[square == s2] = ff * rydberg
V_ALL *= np.cos(np.pi * diff.sum(axis=-1) / 4)


def hamiltonian(k_frac, cutoff=CUTOFF):
    norm2 = np.sum((k_frac @ RECIP + g_cart)**2, axis=1)
    keep = np.flatnonzero(norm2 <= cutoff)
    h = V_ALL[np.ix_(keep, keep)].copy()
    h[np.diag_indices(len(keep))] += kinetic * norm2[keep]
    return h, keep


def energies(k_frac, cutoff=CUTOFF):
    return np.linalg.eigvalsh(hamiltonian(k_frac, cutoff)[0])[:12]


N = 12
size = np.array([N, N, N])
low = np.array([-N // 2] * 3)
n_mesh = mesh_integers(size, low)
E = np.array([energies(n / N) for n in n_mesh])
vbm, cbm = E[:, 3].max(), E[:, 4].min()
gap = cbm - vbm
gamma = np.zeros(3, int)
assert abs(E[flat_index(gamma, size, low), 3] - vbm) < 1e-9
valley_points = n_mesh[E[:, 4] < cbm + 1e-3]
assert len(valley_points) == 6

# active states, folding, and search over every mesh k4
carrier_window, energy_halfwidth = 0.25, 0.10
ek, eb = np.nonzero(E[:, 4:] < cbm + carrier_window)
e_energy = E[ek, eb + 4]
hk, hb = np.nonzero(E[:, :4] > vbm - carrier_window)
h_energy = E[hk, hb]
n4, g = fold_fourth(n_mesh[ek][:, None, None], n_mesh[ek][None, :, None],
                    n_mesh[hk][None, None, :], size, low)
target = (e_energy[:, None, None] + e_energy[None, :, None]
          - h_energy[None, None, :])
final = E[flat_index(n4, size, low)][..., 4:]
n_triples = target.size
n_shifted = int(np.sum(g.any(axis=-1)))
n_energy = int(np.sum(abs(target[..., None] - final) < energy_halfwidth))
k_cart = n_mesh / N @ RECIP
phase = lattice_phases(k_cart)
b_triples = b_shifted = b_energy = 0
for i in range(len(ek)):
    j, h, f = brute_force(phase[ek[i]] * phase[ek], phase[hk], phase).T
    b_triples += len(f)
    D = k_cart[ek[i]] + k_cart[ek[j]] - k_cart[hk[h]] - k_cart[f]
    b_shifted += int(np.sum(np.linalg.norm(D, axis=1) > 1e-8))
    t = e_energy[i] + e_energy[j] - h_energy[h]
    b_energy += int(np.sum(abs(t[:, None] - E[f, 4:]) < energy_halfwidth))
assert (b_triples, b_shifted, b_energy) == (n_triples, n_shifted, n_energy)

# Coulomb coupling of valley pairs with a hole at Gamma
eps_static = 11.7


@lru_cache(maxsize=None)
def bloch_boxes(n):
    h, keep = hamiltonian(np.array(n) / N)
    vectors = np.linalg.eigh(h)[1]
    return [to_box(g_all[keep], vectors[:, b]) for b in range(8)]


def constant_eps(q_nm):
    return eps_static


valence_density = 32 / (a_nm * 1e-9)**3
plasmon = const.hbar / const.e * np.sqrt(
    valence_density * const.e**2 / (const.epsilon_0 * const.m_e))
k_fermi = (3 * np.pi**2 * valence_density)**(1 / 3) * 1e-9
penn_gap = plasmon / np.sqrt(eps_static - 1)


def penn_eps(q_nm):
    ratio = hb2_2m * q_nm**2 / penn_gap
    return 1 + (eps_static - 1) / (1 + ratio)**2


def elements(n1, n2, n4, shift, eps=constant_eps):
    """Volume times M, in eV nm^3, for 3 valence and 4 conduction bands."""
    q = np.linalg.norm((n1 / N + L_GRID) @ RECIP, axis=-1) * k_unit
    v = const.e / const.epsilon_0 * 1e9 / (eps(q) * q**2)
    s1, s2, s3, s4 = (bloch_boxes(tuple(int(c) for c in n))
                      for n in (n1, n2, gamma, n4))
    return np.array([[two_body(s1[4], s2[4], s3[b3], s4[b4], shift, v)
                      for b4 in range(4, 8)] for b3 in range(1, 4)])


vz, vy = np.array([5, 5, 0]), np.array([5, 0, 5])
pairs = {"same": (vz, vz), "opposite": (vz, -vz),
         "perp A": (vz, vy), "perp B": (vz, -vy)}
rows = {}
for name, (n1, n2) in pairs.items():
    assert any(np.array_equal(n2, p) for p in valley_points)
    n4, g = fold_fourth(n1, n2, gamma, size, low)
    bands = E[flat_index(n4, size, low), 4:]
    mismatch = 2 * cbm - vbm - bands
    mismatch = mismatch[np.argmin(abs(mismatch))]
    kept = np.linalg.norm(elements(n1, n2, n4, g))
    dropped = np.linalg.norm(elements(n1, n2, n4, gamma))
    unfolded = np.linalg.norm(elements(n1, n2, n1 + n2, gamma))
    assert abs(kept - unfolded) < 1e-7 * unfolded
    if g.any():
        assert abs(dropped - kept) > 0.01 * kept
    rows[name] = (n4, g, mismatch, kept, dropped)
assert rows["perp A"][1].any() and not rows["perp B"][1].any()
assert abs(rows["perp A"][3] / rows["perp B"][3] - 1) < 1e-7

# ---- sizes of neglected effects ----
temperature, density_cm3 = 300.0, 1e18
kT = const.k * temperature / const.e


def valley_energy(kx, ky=0.0):
    return energies(np.array([kx, ky, 0.0]) @ DIRECT.T)[4]


best = minimize_scalar(valley_energy, bounds=(0.7, 0.98), method="bounded",
                       options={"xatol": 1e-6})
k0, e0, step = best.x, best.fun, 0.02
curv_l = (valley_energy(k0 + step) + valley_energy(k0 - step) - 2 * e0) / step**2
curv_t = 2 * (valley_energy(k0, step) - e0) / step**2
m_l, m_t = 2 * kinetic / curv_l, 2 * kinetic / curv_t
m_dos = (m_l * m_t**2)**(1 / 3) * const.m_e
Nc = 12 * (m_dos * const.k * temperature
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
k_thermal = np.sqrt(m_t * kT / (2 * hb2_2m))
mesh_step = np.linalg.norm(RECIP[0]) * k_unit / N
q_valley = np.linalg.norm(vz / N @ RECIP) * k_unit
debye2 = (density_cm3 * 1e6 * const.e
          / (eps_static * const.epsilon_0 * kT)) * 1e-18
n4, g = rows["perp A"][:2]
direct = elements(vz, vy, n4, g)
exchange = elements(vy, vz, n4, g)
interference = np.sum(direct.conj() * exchange).real / np.sum(abs(direct)**2)
penn_ratio = np.linalg.norm(elements(vz, vy, n4, g, penn_eps)) / rows["perp A"][3]
open_k4 = int(np.sum(np.any(abs(E[:, 4:] - (2 * cbm - vbm))
                            < energy_halfwidth, axis=1)))
gap_cut = (energies(vz / N, 25.003)[4] - energies(gamma / N, 25.003)[3]) - gap
rough_gap, rough_spin_orbit = 1.12, 0.044

print("Small meshes: size, candidates, found, G=0, unordered")
for row in small_report:
    print(" ", *row)
nt = N**3
zero12 = ((2 * N**3 + N) // 3)**3
print(f"12x12x12 mesh points: {nt}")
print(f"Brute-force candidates: {nt**4:.4e}")
print(f"Ordered quadruples: {nt**3}")
print(f"Zero-shift quadruples: {zero12}, fraction {zero12 / nt**3:.4f}")
print(f"Large-mesh zero-shift fraction 8/27: {8 / 27:.4f}")
print(f"Test element, quadrature: {quadrature:.6e} (model units)")
print(f"Test element, G kept:     {with_shift:.6e}")
print(f"Test element, G dropped:  {without_shift:.6e}")
print(f"Si lattice constant: {a_nm} nm; 2pi/a = {k_unit:.3f} 1/nm")
print("Form factors V3, V8, V11 (Ry):", *form_factor_ry.values())
print(f"Mesh gap: {gap:.3f} eV; static epsilon: {eps_static}")
print(f"Carrier window: {carrier_window} eV; "
      f"energy half-width: {energy_halfwidth} eV")
print(f"Active electron, hole states (no spin): {len(ek)}, {len(hk)}")
print(f"Active triples: {n_triples}; with G nonzero: {n_shifted}")
print(f"Active search candidates: {n_triples * nt}")
print(f"Energy-allowed (triple, final band): {n_energy}")
print("Valley pairs, hole at Gamma; k4 and G in 2pi/a")
for name, (n4, g, mismatch, kept, dropped) in rows.items():
    print(f" {name}: n4 = {n4.tolist()}, g = {g.tolist()}")
    print(f"  k4 = {np.round(n4 / N @ RECIP + 0.0, 3).tolist()}, "
          f"G = {np.rint(g @ RECIP).astype(int).tolist()}")
    print(f"  E1+E2-E3-E4 = {mismatch:.3f} eV; coupling kept "
          f"{kept:.5f}, dropped {dropped:.5f} eV nm^3")
print(f"Valley minimum: {k0:.4f} (2pi/a); mesh error {1e3 * (cbm - e0):.2f} meV")
print(f"Masses m_l, m_t: {m_l:.3f}, {m_t:.3f} m_e")
print(f"T = {temperature:.0f} K; kT = {kT:.5f} eV; n = {density_cm3:.1e} cm^-3")
print(f"Mesh step: {mesh_step:.3f} 1/nm; thermal k_t: {k_thermal:.3f} 1/nm")
print(f"Boltzmann factor at window edge: {np.exp(-carrier_window / kT):.2e}")
print(f"Nc = {Nc:.2e} cm^-3; n/Nc = {density_cm3 / Nc:.4f}")
print(f"Momentum transfer: {q_valley:.3f} 1/nm; "
      f"(kappa/q)^2 = {debye2 / q_valley**2:.2e}")
print(f"Penn epsilon at this q: {penn_eps(q_valley):.2f}; "
      f"perp A coupling ratio {penn_ratio:.2f}")
print(f"Exchange interference / direct, perp A: {interference:.3f}")
print(f"Mesh k4 open at target energy with phonon help: {open_k4} of {nt}")
print(f"Rough measured gap {rough_gap} eV minus model: {rough_gap - gap:.3f} eV")
print(f"Gap change, cutoff 20 to 25 (2pi/a)^2: {1e3 * gap_cut:.1f} meV")
print(f"Rough spin-orbit splitting / kT: {rough_spin_orbit / kT:.2f}")
print("OK")
```

Output:

```
Small meshes: size, candidates, found, G=0, unordered
  (3, 3, 3) 531441 19683 6859 10206
  (2, 3, 4) 331776 13824 5016 7200
  (5, 3, 2) 810000 27000 9690 13950
12x12x12 mesh points: 1728
Brute-force candidates: 8.9161e+12
Ordered quadruples: 5159780352
Zero-shift quadruples: 1544804416, fraction 0.2994
Large-mesh zero-shift fraction 8/27: 0.2963
Test element, quadrature: 1.286313e-03-2.945124e-03j (model units)
Test element, G kept:     1.286313e-03-2.945124e-03j
Test element, G dropped:  9.966502e-04+3.507058e-03j
Si lattice constant: 0.543 nm; 2pi/a = 11.571 1/nm
Form factors V3, V8, V11 (Ry): -0.21 0.04 0.08
Mesh gap: 0.833 eV; static epsilon: 11.7
Carrier window: 0.25 eV; energy half-width: 0.1 eV
Active electron, hole states (no spin): 42, 31
Active triples: 54684; with G nonzero: 41358
Active search candidates: 94493952
Energy-allowed (triple, final band): 7080
Valley pairs, hole at Gamma; k4 and G in 2pi/a
 same: n4 = [-2, -2, 0], g = [1, 1, 0]
  k4 = [0.0, 0.0, -0.333], G = [0, 0, 2]
  E1+E2-E3-E4 = -0.565 eV; coupling kept 0.00181, dropped 0.00077 eV nm^3
 opposite: n4 = [0, 0, 0], g = [0, 0, 0]
  k4 = [0.0, 0.0, 0.0], G = [0, 0, 0]
  E1+E2-E3-E4 = -1.757 eV; coupling kept 0.00131, dropped 0.00131 eV nm^3
 perp A: n4 = [-2, 5, 5], g = [1, 0, 0]
  k4 = [1.0, -0.167, -0.167], G = [-1, 1, 1]
  E1+E2-E3-E4 = 0.466 eV; coupling kept 0.00213, dropped 0.00141 eV nm^3
 perp B: n4 = [0, 5, -5], g = [0, 0, 0]
  k4 = [0.0, -0.833, 0.833], G = [0, 0, 0]
  E1+E2-E3-E4 = 0.466 eV; coupling kept 0.00213, dropped 0.00213 eV nm^3
Valley minimum: 0.8542 (2pi/a); mesh error 2.55 meV
Masses m_l, m_t: 0.872, 0.185 m_e
T = 300 K; kT = 0.02585 eV; n = 1.0e+18 cm^-3
Mesh step: 1.670 1/nm; thermal k_t: 0.250 1/nm
Boltzmann factor at window edge: 6.31e-05
Nc = 2.60e+19 cm^-3; n/Nc = 0.0385
Momentum transfer: 9.643 1/nm; (kappa/q)^2 = 6.43e-04
Penn epsilon at this q: 4.71; perp A coupling ratio 4.03
Exchange interference / direct, perp A: 0.227
Mesh k4 open at target energy with phonon help: 84 of 1728
Rough measured gap 1.12 eV minus model: 0.287 eV
Gap change, cutoff 20 to 25 (2pi/a)^2: -16.2 meV
Rough spin-orbit splitting / kT: 1.70
OK
```
